# Inferring a quantum-dot carrier radius from the exciton diamagnetic shift

## Problem

A semiconductor quantum dot holds one electron and one hole. A magnetic field $B$ is applied along the growth axis $z$, and the exciton line splits into two Zeeman branches. Their mean energy rises as

$$\bar E(B)-\bar E(0)=\gamma B^2,\qquad \gamma=10\ \mu\text{eV/T}^2 .$$

The in-plane reduced mass is $\mu=0.05\,m_0$, where $1/\mu=1/m_e+1/m_h$ and $m_0$ is the free-electron mass. Assume strong confinement: the pair state is a product of the electron and hole ground states of the dot. Assume also that the dot is circular in the plane and that both carriers have the same mean square distance $\langle\rho^2\rangle$ from its axis, with $\rho^2=x^2+y^2$.

(a) Express $\gamma$ through $\langle\rho^2\rangle$ and find the rms lateral radius $\rho_{\rm rms}=\sqrt{\langle\rho^2\rangle}$.

(b) What does this length say about the size of the dot?

(c) Up to what field may the quadratic law be used?

(d) Take $m_e=0.07\,m_0$, $m_h=0.175\,m_0$ and relative permittivity $\varepsilon_r=13$. Is the neglect of the electron-hole attraction justified, and how far does it move the radius?

## Hints

1. The electron has charge $-e$ and the hole $+e$, with $e>0$. Write both kinetic energies in the gauge $\mathbf A=\tfrac B2(-y,x,0)$, centred on the dot axis, and sort the terms by powers of $B$.
2. What does the angular momentum $L_z$ do to the ground state of a circular dot?
3. Add the two carriers before inserting numbers. Convert $\gamma$ to joules per tesla squared.
4. For (c), take a parabolic dot. In the sector $L_z=0$ the field merely stiffens the parabola.
5. For (d), compare the attraction with the level spacings. Then ask separately whether it changes the radius, and whether it spoils the relation between radius and $\gamma$.

## Solution

### (a) The diamagnetic coefficient and the radius

The electron's in-plane kinetic energy is $(\mathbf p+e\mathbf A)^2/2m_e$. Since $\nabla\cdot\mathbf A=0$, the operators $\mathbf p$ and $\mathbf A$ commute in the scalar product, and

$$(\mathbf p+e\mathbf A)^2=p^2+2e\,\mathbf A\cdot\mathbf p+e^2A^2 .$$

In the chosen gauge

$$\mathbf A\cdot\mathbf p=\frac B2(xp_y-yp_x)=\frac B2L_z,\qquad A^2=\frac{B^2}{4}\rho^2 .$$

Hence

$$H_e(B)=H_e(0)+\frac{eB}{2m_e}L_z+\frac{e^2B^2}{8m_e}\rho^2 .$$

For the hole, $e\to-e$ and $m_e\to m_h$. The linear term changes sign and the quadratic one does not.

In a circular dot $L_z$ commutes with the Hamiltonian, and the orbital ground state has $L_z=0$. The linear term therefore gives zero when it acts on this state, and the field does not mix in other angular momenta. What remains is the $\rho^2$ term, whose contribution of order $B^2$ is its mean value in the zero-field state:

$$\Delta E_e=\frac{e^2B^2}{8m_e}\langle\rho_e^2\rangle .$$

The argument uses circular symmetry but no particular radial potential. It was tested on a dot with potential $\rho^4/4$, in units with $\hbar=m=1$: the coefficient found by diagonalization in a small field, divided by the formula, is 1.000000.

The split into a linear and a quadratic term depends on the gauge. With $\mathbf A=(-By,0,0)$ the quadratic term has the mean $e^2B^2\langle y^2\rangle/2m=e^2B^2\langle\rho^2\rangle/4m$, twice the value above. The linear term is then no longer proportional to $L_z$, and its second-order contribution takes half of this away. The same numerical dot gives a ratio of 0.999999 between the total coefficients in the two gauges.

For a product state the two shifts add:

$$\gamma=\frac{e^2}{8}\left(\frac{\langle\rho_e^2\rangle}{m_e}+\frac{\langle\rho_h^2\rangle}{m_h}\right).$$

The spin Zeeman energies are linear in $B$ with opposite signs in the two branches, so they cancel in the mean. Setting $\langle\rho_e^2\rangle=\langle\rho_h^2\rangle=\langle\rho^2\rangle$ makes the sum of inverse masses appear, which is $1/\mu$:

$$\boxed{\gamma=\frac{e^2\langle\rho^2\rangle}{8\mu},\qquad \rho_{\rm rms}=\frac{\sqrt{8\mu\gamma}}{e}}$$

In SI units the inputs are $\gamma=1.6022\times10^{-24}\ \text{J/T}^2$ and $\mu=4.5547\times10^{-32}$ kg. Then

$$\langle\rho^2\rangle=\frac{8\,(4.5547\times10^{-32})(1.6022\times10^{-24})}{(1.6022\times10^{-19})^2}\ \text{m}^2=2.274\times10^{-17}\ \text{m}^2 ,$$

$$\rho_{\rm rms}=4.77\times10^{-9}\ \text{m}\approx4.8\ \text{nm}.$$

The units agree: with $1\ \text{T}=1\ \text{kg}\,\text{C}^{-1}\text{s}^{-1}$, the combination $\text{kg}\cdot\text{J}\,\text{T}^{-2}\text{C}^{-2}$ reduces to $\text{m}^2$.

**If the extents differ.** One number cannot fix two radii. What $\gamma$ then determines is the mass-weighted mean

$$\rho_w^2=\frac{\mu}{m_e}\langle\rho_e^2\rangle+\frac{\mu}{m_h}\langle\rho_h^2\rangle .$$

The weights add up to one, and the lighter carrier has the larger weight. With the masses of part (d) they are $5/7$ for the electron and $2/7$ for the hole. If the hole's rms radius is 0.7 of the electron's, then

$$\rho_{e,\rm rms}=\frac{4.769\ \text{nm}}{\sqrt{5/7+(2/7)(0.7)^2}}=5.16\ \text{nm},$$

and the hole's radius is 3.61 nm. The electron radius has moved by much less than the hole radius.

### (b) What the length means

The result is the rms distance of one carrier from the dot axis. Other lengths follow once the shape of the wave function is known.

- Along one in-plane axis the rms extent is $\rho_{\rm rms}/\sqrt2=3.37$ nm, because $\langle x^2\rangle=\langle y^2\rangle$.
- For independent carriers centred on the same axis, $\langle(\boldsymbol\rho_e-\boldsymbol\rho_h)^2\rangle=\langle\rho_e^2\rangle+\langle\rho_h^2\rangle$, since the cross term averages to zero. The rms lateral separation is $\sqrt2\,\rho_{\rm rms}=6.74$ nm.
- In a parabolic dot the density is proportional to $\exp(-\rho^2/\rho_{\rm rms}^2)$. It falls to one half at $\rho=\sqrt{\ln2}\,\rho_{\rm rms}$, so its full width at half maximum is 7.94 nm.
- In a disc of radius $R$ with impenetrable walls, the ground state is the Bessel function $J_0$ with its first zero at the wall. Numerical integration gives $\langle\rho^2\rangle=0.2181R^2$, so $R=4.769/\sqrt{0.2181}=10.2$ nm.

The same $\gamma$ is thus compatible with a disc more than 20 nm across. The coefficient measures the wave function, and a geometric size needs a model of the potential.

### (c) Range of the quadratic law

Take a parabolic dot of frequency $\omega$ for a carrier of mass $m$. Its ground state has $\langle\rho^2\rangle=l^2=\hbar/(m\omega)$, and its level spacing is

$$J=\hbar\omega=\frac{\hbar^2}{ml^2}.$$

For $L_z=0$ the field adds $e^2B^2\rho^2/8m$ to $m\omega^2\rho^2/2$. The result is again a parabola, with frequency $\Omega$ given by

$$\Omega^2=\omega^2+\left(\frac{eB}{2m}\right)^2 .$$

The two-dimensional zero-point energy is $\hbar\Omega$. Using $1/\omega=ml^2/\hbar$,

$$\hbar\Omega=J\sqrt{1+\beta^2},\qquad \beta=\frac{eB}{2m\omega}=\frac{eBl^2}{2\hbar}.$$

The mass has dropped out of $\beta$, so carriers of equal extent share the same value. The pair's shift is

$$\Delta E=(J_e+J_h)\left(\sqrt{1+\beta^2}-1\right)=(J_e+J_h)\left(\frac{\beta^2}{2}-\frac{\beta^4}{8}+\dots\right).$$

The first term reproduces part (a):

$$\frac{\hbar^2}{\mu l^2}\cdot\frac12\cdot\frac{e^2B^2l^4}{4\hbar^2}=\frac{e^2B^2l^2}{8\mu}.$$

The second term is smaller by the factor $\beta^2/4$. At 10 T the quadratic law gives $10\ \mu\text{eV/T}^2\times100\ \text{T}^2=1.000$ meV, and the full expression gives 0.993 meV. Without the electron-hole attraction, the quadratic law is thus 0.74% too high relative to the full shift. At 20 T and 30 T the same expression gives overshoots of 2.9% and 6.3%. The attraction treated in part (d) requires a wider bare dot, of about 5.8 nm, for the same $\gamma$. Diagonalizing that interacting dot in the field gives overshoots of 1.3% at 10 T, 5% at 20 T and 11% at 30 T. The quadratic law is therefore good to about one per cent up to 10 T and to about five per cent up to 20 T.

For $\beta\gg1$ the shift becomes linear in $B$, because the field and no longer the dot sets the orbital size. Since $\beta\propto l^2$, wider dots leave the quadratic regime at lower fields.

### (d) The electron-hole attraction

The given masses satisfy $1/0.07+1/0.175=20=1/0.05$, as required. For $l=4.769$ nm the spacings are $J_e=47.9$ meV and $J_h=19.1$ meV.

To find the attraction, note that each density is $e^{-\rho^2/l^2}/(\pi l^2)$. The vector between two such independent particles has twice the variance, so its length $r$ has the density $e^{-r^2/2l^2}/(2\pi l^2)$. Therefore

$$\left\langle\frac1r\right\rangle=\int_0^\infty\frac1r\,\frac{e^{-r^2/2l^2}}{2\pi l^2}\,2\pi r\,dr=\frac1{l^2}\int_0^\infty e^{-r^2/2l^2}dr=\frac1l\sqrt{\frac\pi2},$$

$$E_C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}\left\langle\frac1r\right\rangle=29.1\ \text{meV}.$$

This exceeds the hole spacing. Strong confinement is a fair description of the electron and a poor one of the hole, so the effect of the attraction has to be worked out.

**First order: the coefficient falls.** In the field the orbitals stay Gaussian, with $l^2\to\hbar/(m\Omega)=l^2/\sqrt{1+\beta^2}$. The attraction energy $-E_C\propto-1/l$ becomes

$$-E_C(1+\beta^2)^{1/4}\approx-E_C-\frac{E_C}{4}\beta^2 .$$

Compared with the confinement term $\tfrac12(J_e+J_h)\beta^2$, the fractional loss of $\gamma$ is

$$\frac{E_C/4}{(J_e+J_h)/2}=\frac{E_C}{2(J_e+J_h)}=\frac{29.1}{2(47.9+19.1)}=21.7\% .$$

A two-particle diagonalization at 2% of the full attraction gives 1.005 times the loss predicted by this formula for that strength.

**The relation to the radius survives in first order.** The loss does not mean that the inferred radius is wrong by a corresponding amount. The attraction pulls the orbitals inward, and $\gamma$ falls because the carriers really are closer to the axis. The formula could fail through the linear term

$$W=\frac{eB}{2}\left(\frac{L_e}{m_e}-\frac{L_h}{m_h}\right),$$

where $L_e$ and $L_h$ are the carriers' angular momenta about $z$. The attraction conserves $L_e+L_h$ but not each one separately. Write the interacting ground state as $\Psi=\Phi_0+\Phi_1+\dots$, where $\Phi_0$ is the product state and $\Phi_1$ is of first order in the attraction. Since $W\Phi_0=0$, the matrix elements of $W$ from $\Psi$ to excited states begin in first order. The second-order energy contains their squares, so the formula fails only from second order in the attraction onwards. In the diagonalization, doubling the attraction from 5% to 10% of its full value multiplies the failure by 4.05, close to the factor of four expected.

**Full attraction.** The useful question is which interacting dot has the measured coefficient. Diagonalization for parabolic dots with equal bare lengths gives $\gamma=10\ \mu\text{eV/T}^2$ at a bare length of about 5.7 nm in the largest basis used. In that dot the rms radii are about 5.2 nm for the electron and 4.7 nm for the hole, and the mass-weighted radius is $\rho_w\approx5.0$ nm. This is about 5% above the simple inference of 4.77 nm. Enlarging the basis from 16 to 22 oscillator quanta raised the bare length by 0.6%. The remaining error is larger than this step. The matrix element of $1/r$ between the ground state and the $n$-th radial state of the relative motion falls as $n^{-1/2}$ and the excitation energy grows as $n$, so the second-order energy terms fall as $n^{-2}$ and the omitted ones add up to an error that falls only as the inverse of the cutoff. On this estimate the bare length would rise by a further one to two per cent in a complete basis. A radial basis for the relative motion that resolves the cusp at $r=0$ bears this out. It converges to a bare length of 5.83 nm, rms radii of 5.21 nm and 4.70 nm, and $\rho_w=5.07$ nm, which is 6% above the simple inference.

The hole contracts more than the electron. An orbital of width $s$ in the bare parabola has energy $\tfrac J2(l^2/s^2+s^2/l^2)=J\cosh[2\ln(s/l)]$, so its stiffness against a relative change of width is $4J$. The attraction pulls equally on two orbitals of equal width, and the hole, with the smaller $J$, yields more.

The radius is therefore a sturdier result than the confinement potential. Reading 4.77 nm as the bare oscillator length would miss the 5.8 nm of the interacting dot by about 18% of the latter, and $J$ varies as the inverse square of that length. This calculation places point charges in a plane. The finite height of a dot keeps the charges further apart on average and weakens the attraction, so the correction is overstated here. As a rough model, replacing $1/r$ by $1/\sqrt{r^2+d^2}$ lowers the excess of the weighted radius from 6% to 2% for $d=1$ nm and to 0.9% for $d=2$ nm.

### Comparison with real dots

The parameters are round values in the rough regime of self-assembled InGaAs dots in GaAs, for which coefficients of order $10\ \mu\text{eV/T}^2$ and lateral sizes of a few tens of nanometres or somewhat less are typical. The disc diameter of part (b) is of that order. Real dots depart from the assumptions in several ways. Alloying and strain make the reduced mass uncertain: since $\rho_{\rm rms}\propto\sqrt\mu$, values of 0.04 and 0.06 $m_0$ give 4.3 and 5.2 nm. The two extents need not agree, with the effect shown in part (a), and the outline may be elongated, as in the first variation. Valence-band mixing and the change of mass at the dot boundary are left out and not estimated here. Temperature changes the populations. In the bare parabolic model the hole's first excited shell, with two orbital states, has a population relative to the ground state of

$$2e^{-J_h/k_BT},$$

which is about $10^{-24}$ at 4 K and 0.95 at 300 K. These are rough figures: the attraction is larger than $J_h$ and changes the spacing, on which the population depends exponentially. The conclusion that excited states are empty at 4 K and appreciably filled at 300 K does not hinge on the exact values. Heating thus weakens the ground-state line and feeds transitions from excited states. The change of populations does not alter the diamagnetic shift of the ground-state line, so the formula applies as long as that line can be identified. The masses, however, must be those at the temperature of the measurement: the electron mass falls by several per cent between 4 K and 300 K as the gap shrinks, and at fixed radius $\gamma$ rises accordingly.

## Variation 1: an elongated dot

**Question.** The dot is parabolic but elliptic, with the same shape for both carriers and an axis ratio of 1.5 between the rms extents. What is $\rho_{\rm rms}$ for the same $\gamma$?

**Solution.** Let $a=\langle x^2\rangle=\hbar/(2m\omega_x)$ and $b=\langle y^2\rangle=\hbar/(2m\omega_y)$. Now $L_z$ is not conserved, and the linear term acts in second order. On an oscillator ground state,

$$x|0\rangle=\sqrt a\,|1\rangle,\qquad p_x|0\rangle=\frac{i\hbar}{2\sqrt a}|1\rangle,$$

and likewise for $y$ with $b$. Hence

$$L_z|00\rangle=\frac{i\hbar}{2}\left(\sqrt{\frac ab}-\sqrt{\frac ba}\right)|11\rangle=\frac{i\hbar(a-b)}{2\sqrt{ab}}|11\rangle .$$

The excitation energy is

$$\hbar(\omega_x+\omega_y)=\frac{\hbar^2}{2m}\left(\frac1a+\frac1b\right)=\frac{\hbar^2(a+b)}{2m\,ab}.$$

The second-order energy is therefore

$$-\left(\frac{eB}{2m}\right)^2\frac{\hbar^2(a-b)^2}{4ab}\cdot\frac{2m\,ab}{\hbar^2(a+b)}=-\frac{e^2B^2}{8m}\frac{(a-b)^2}{a+b}.$$

Adding the quadratic term $e^2B^2(a+b)/8m$, and using $(a+b)^2-(a-b)^2=4ab$, gives

$$\gamma=\frac{e^2\langle\rho^2\rangle}{8\mu}\,\frac{4ab}{(a+b)^2}.$$

For $a=b$ the last factor is one. For $a/b=1.5^2=2.25$ it is 0.852, and

$$\rho_{\rm rms}=\frac{4.769\ \text{nm}}{\sqrt{0.852}}=5.17\ \text{nm}.$$

A numerical dot with $\omega_y=2\omega_x$, hence $a=2b$, gives 0.8889, in agreement with $8/9$.

The direction of the change is general for spinless carriers in a non-degenerate ground state. The wave function can be chosen real, so the linear term has zero mean, and in second order it cannot raise a ground-state energy. The circular formula thus gives a lower bound on the mass-weighted rms radius. For a single carrier the tightest form of the bound measures $\rho$ from the centre of the density. A lopsided dot with potential $\rho^2/2+0.3x^4+0.4x$, in units with $\hbar=m=1$, has 0.96 of the coefficient that the circular formula assigns to its radius measured in this way.

## Variation 2: a free exciton

**Question.** Suppose the same $\gamma$ belonged to an exciton free to move in a bulk crystal. Which length would it give?

**Solution.** Use $\mathbf r=\mathbf r_e-\mathbf r_h$, the centre of mass $\mathbf R$, their momenta $\mathbf p$ and $\mathbf P$, and $M=m_e+m_h$. Because $\mathbf A$ is linear in position, the electron's kinetic momentum is

$$\mathbf p+\frac{m_e}{M}\mathbf P+e\mathbf A(\mathbf R)+\frac{m_h}{M}e\mathbf A(\mathbf r).$$

Write the wave function as $e^{ie\mathbf A(\mathbf r)\cdot\mathbf R/\hbar}\phi$. Since $\mathbf A(\mathbf r)\cdot\mathbf R=-\mathbf A(\mathbf R)\cdot\mathbf r$, this phase replaces $\mathbf p$ by $\mathbf p-e\mathbf A(\mathbf R)$ and $\mathbf P$ by $\mathbf P+e\mathbf A(\mathbf r)$. The terms in $\mathbf A(\mathbf R)$ cancel. For $\phi$ independent of $\mathbf R$, the electron's kinetic momentum becomes $\mathbf p+e\mathbf A(\mathbf r)$, and the same steps give $-\mathbf p+e\mathbf A(\mathbf r)$ for the hole. Squaring and adding,

$$H=\frac{p^2}{2\mu}+\frac{eB}{2}\left(\frac1{m_e}-\frac1{m_h}\right)L_z+\frac{e^2B^2}{8\mu}(x^2+y^2)-\frac{e^2}{4\pi\varepsilon_0\varepsilon_rr},$$

where all coordinates are now relative ones. In an $s$ state the linear term vanishes, and $\gamma=e^2\langle x^2+y^2\rangle/8\mu$. The formula looks the same, but 4.77 nm would now be the rms in-plane electron-hole separation. In the strongly confined dot that separation is 6.74 nm.

The material parameters decide between the two readings. The exciton Bohr radius $a_B=4\pi\varepsilon_0\varepsilon_r\hbar^2/(\mu e^2)$ is 13.8 nm here. The $1s$ density $\propto e^{-2r/a_B}$ has $\langle r^2\rangle=3a_B^2$, of which two thirds, $2a_B^2$, lie in the plane. A free exciton would thus have an rms in-plane separation of $\sqrt2\,a_B$, far above 4.77 nm, and a much larger $\gamma$. With these parameters, the measured coefficient points to carriers held together by the dot. The numerical output below lists the values used.

## Numbers as computed

```
Diamagnetic coefficient (input): 10.0 ueV/T^2
Reduced mass (input): 0.050 m0
Electron mass (input): 0.070 m0
Hole mass (input): 0.175 m0
Relative permittivity (input): 13.0
Coefficient in SI: 1.6022e-24 J/T^2
Reduced mass in SI: 4.5547e-32 kg
Elementary charge: 1.6022e-19 C
Mean square radius: 2.2743e-17 m^2
Inferred rms lateral radius: 4.769 nm
Rms extent along one axis: 3.372 nm
Rms separation, independent carriers: 6.744 nm
Gaussian density full width at half maximum: 7.941 nm
Hard-wall disc: mean square radius / R^2: 0.2181
Hard-wall disc radius R: 10.21 nm
Circular quartic dot: gamma / formula: 1.000000
Same dot: Landau / symmetric gauge: 0.999999
Elliptic test dot: gamma / circular formula: 0.8889
Lopsided test dot: gamma / circular formula: 0.9605
Quadratic shift at 10 T: 1.000 meV
Full parabolic-dot shift at 10 T: 0.9926 meV
Quadratic law overestimate at 10 T: 0.74 %
Electron level spacing J_e: 47.9 meV
Hole level spacing J_h: 19.1 meV
First-order attraction E_C: 29.1 meV
Free-exciton Bohr radius: 13.8 nm
First-order Coulomb loss of gamma: 21.7 %
Weak-coupling loss / first-order formula: 1.0049
Formula failure on doubling weak coupling, ratio: 4.053
Interacting dot with input gamma: bare length: 5.725 nm
Interacting dot: electron rms radius: 5.154 nm
Interacting dot: hole rms radius: 4.669 nm
Interacting dot: mass-weighted rms radius: 5.020 nm
Weighted radius above simple inference: 5.27 %
Bare length change, smaller to larger basis: 0.607 %
Unequal extents: assumed hole/electron ratio: 0.70
Unequal extents: electron rms radius: 5.160 nm
Unequal extents: hole rms radius: 3.612 nm
Elongated dot: assumed axis ratio: 1.50
Elongated dot: gamma reduction factor: 0.8521
Elongated dot: true rms radius: 5.166 nm
Radius if reduced mass is 0.04 m0: 4.265 nm
Radius if reduced mass is 0.06 m0: 5.224 nm
Hole first-shell/ground population at 4 K: 1.51e-24
Hole first-shell/ground population at 300 K: 9.54e-01
```
